\section*{Targeted free-energy perturbation, perfect maps and harmonically mapped averaging, part 1}

(Sections cited here and not found follow in the second part.)

\section{Results and conventions}

Classical nuclei move on a Born--Oppenheimer surface $U(x)$ that does not depend on temperature. The force is $F=-\nabla U$, $\beta=1/kT$, and Hartree atomic units are used. A state is specified by a reduced potential $u=\beta U$, finite on a domain $\Omega$, with
\begin{equation}
Z=\int_\Omega e^{-u}\,dx,\qquad \rho=e^{-u}/Z,\qquad f=-\ln Z .
\end{equation}
The quantity $f$ is $\beta$ times the configurational free energy, and $\Delta f=f_B-f_A$ describes a change of potential, of temperature, or of both. Let $M$ be a continuously differentiable one-to-one map of $\Omega_A$ onto $\Omega_B$ with $J=|\det\partial M/\partial x|>0$, and define
\begin{equation}
\Phi(x)=u_B(M(x))-u_A(x)-\ln J(x).
\label{phi}
\end{equation}
Three results are derived. First,
\begin{equation}
e^{-\Delta f}=\langle e^{-\Phi}\rangle_A .
\label{tfep}
\end{equation}
Second, $\Phi$ is constant almost everywhere if and only if $M$ carries $\rho_A$ into $\rho_B$, and the constant is then $\Delta f$. Third, with $\Delta r$ the displacement from a minimum of energy $U_0$ in $d$ Cartesian degrees of freedom,
\begin{equation}
U_{\rm ah}\equiv\langle U\rangle-U_0-\tfrac{d}{2}kT=\langle U-U_0+\tfrac12F\cdot\Delta r\rangle+B ,
\label{hma}
\end{equation}
where $B$ is a surface term. With $B$ negligible this is harmonically mapped averaging (HMA). It comes from a map that is perfect for a quadratic $U$ and, as shown below, lowers the variance of weakly anharmonic systems but can raise it for strongly anharmonic ones.

\section{The mapped identity}

Substitute $y=M(x)$ in $Z_B$. Because $M$ is one-to-one and onto, each $y\in\Omega_B$ is reached once, and $dy=J\,dx$:
\begin{equation}
Z_B=\int_{\Omega_A}e^{-u_B(M(x))}J(x)\,dx=\int_{\Omega_A}e^{-u_A}\,e^{-[u_B(M)-u_A-\ln J]}\,dx .
\end{equation}
The second form multiplies and divides by $e^{-u_A}$ and writes $J=e^{\ln J}$. Division by $Z_A$ gives $Z_B/Z_A=e^{-\Delta f}$ on the left and $\langle e^{-\Phi}\rangle_A$ on the right, which is (\ref{tfep}). For $M(x)=x$ it is the Zwanzig formula.

If $\ln J$ is dropped, the average becomes $Z_A^{-1}\int e^{-u_B(y)}J^{-1}dy=e^{-\Delta f}\langle 1/J\rangle_B$, which is wrong unless $\langle1/J\rangle_B=1$. If $M$ folds, the substitution holds on each invertible piece of $\Omega_A$ separately, and the pieces add to $Z_A^{-1}\int n(y)e^{-u_B}dy$, where $n(y)$ is the number of preimages of $y$. For $M(x)=x^2$ on the line, $n=2$ for $y>0$ and $n=0$ for $y<0$. With $u_A=x^2/2$ and $u_B=y^2/2+0.3y^3+0.25y^4$ the numerical check gives $0.686411$ both for $\langle e^{-\Phi}\rangle_A$ and for the preimage count, while $Z_B/Z_A=0.805771$.

\section{Variance and the perfect map}

Pull the target density back to $\Omega_A$: $\rho_B'(x)=\rho_B(M(x))J(x)$. The same substitution shows $\int\rho_B'\,dx=1$. From the definitions,
\begin{equation}
\frac{\rho_A}{\rho_B'}=\frac{e^{-u_A}}{Z_A}\,\frac{Z_B}{e^{-u_B(M)}J}=e^{\Phi-\Delta f}.
\label{ratio}
\end{equation}
If $\rho_B'=\rho_A$, then $\Phi=\Delta f$. Conversely, if $\Phi=c$ almost everywhere, (\ref{tfep}) gives $c=\Delta f$ and (\ref{ratio}) gives $\rho_B'=\rho_A$. This equality says that every set $S$ has the same probability in $A$ as $M(S)$ has in $B$, since $\int_S\rho_B'\,dx=\int_{M(S)}\rho_B\,dy$. For such a perfect map a single configuration gives $\Delta f$.

Two measures of imperfection follow from (\ref{ratio}). The logarithm, averaged over $A$, is a Kullback--Leibler divergence,
\begin{equation}
\langle\Phi\rangle_A-\Delta f=\int\rho_A\ln\frac{\rho_A}{\rho_B'}\,dx\equiv{\rm KL}\ \ge\ \int\rho_A\Big(1-\frac{\rho_B'}{\rho_A}\Big)dx=0 ,
\end{equation}
by $-\ln t\ge1-t$, an equality at $t=1$ alone. The relative variance of the weight $w=e^{-\Phi}$, whose mean is $e^{-\Delta f}$, is
\begin{equation}
\chi^2=\frac{\langle w^2\rangle_A}{\langle w\rangle_A^2}-1=\int\frac{\rho_B'^{\,2}}{\rho_A}\,dx-1=\int\frac{(\rho_B'-\rho_A)^2}{\rho_A}\,dx ,
\end{equation}
where the last step expands the square and uses both normalizations. For $n$ independent samples write the sample mean as $e^{-\Delta f}(1+\epsilon)$, with $\langle\epsilon\rangle=0$ and $\langle\epsilon^2\rangle=\chi^2/n$. The estimate is $\Delta f-\epsilon+\epsilon^2/2-\dots$, so to leading order in $\chi^2/n$ its standard error is $(\chi^2/n)^{1/2}$ and its bias is $+\chi^2/2n$.

\subsection*{Perfect maps}

In one dimension let $C_A$ and $C_B$ be the cumulative distributions and define $M$ by $C_B(M(x))=C_A(x)$. Differentiation gives $\rho_B(M)M'=\rho_A$, so the map is perfect. In several dimensions, on a product of intervals, apply this to the conditional distributions in turn: $C_B(y_i|y_1\dots y_{i-1})=C_A(x_i|x_1\dots x_{i-1})$. Since $y_i$ depends on $x_1\dots x_i$, the Jacobian matrix is triangular. Differentiating the $i$-th condition with respect to $x_i$ gives the diagonal element as the ratio of the conditional densities, and the product of these ratios is $\rho_A/\rho_B(M)$. The construction needs the normalized $\rho_B$, hence $Z_B$, so it proves existence without supplying a method. One practical choice is a map that is perfect for a tractable approximation to $U$, such as the quadratic one used next.

For a quadratic $U_2(\Delta r)$ at two temperatures take $M=s\,\Delta r$ with $s=(\beta_A/\beta_B)^{1/2}$. Then $\beta_BU_2(s\Delta r)=\beta_Bs^2U_2=\beta_AU_2$ and $J=s^d$, so
\begin{equation}
\Phi=-d\ln s=\tfrac d2\ln(\beta_B/\beta_A)=\Delta f .
\end{equation}
The perfect map is not unique: composing it with a rotation that leaves $U_2$ unchanged alters neither $U_2$ nor $J$. For the identity map and any $U$, $w=e^{-(\beta_B-\beta_A)U}$, so $\langle w^2\rangle_A=Z(2\beta_B-\beta_A)/Z(\beta_A)$ and
\begin{equation}
\chi^2+1=\frac{Z(2\beta_B-\beta_A)\,Z(\beta_A)}{Z(\beta_B)^2}\ \longrightarrow\ \Big[\frac{\beta_B^2}{\beta_A(2\beta_B-\beta_A)}\Big]^{d/2},
\label{chiid}
\end{equation}
the last form being the harmonic case $Z\propto\beta^{-d/2}$. It grows exponentially with $d$ and is infinite for $2\beta_B\le\beta_A$, that is for $T_B\ge2T_A$.

\section{Infinitesimal map: mapped averaging}

Let $A$ be the system at $\beta$, $B$ the same system at $\beta+\delta$, and $M(x)=x+v(x)\,\delta$ with a smooth field $v$. To first order in $\delta$, $u_B(M)=\beta U+\delta\,(U+\beta\nabla U\cdot v)$ and $\ln J=\ln\det(1+\delta\,\partial v/\partial x)=\delta\,\nabla\cdot v$. Therefore $\Phi=\delta\,\mathcal E$ with
\begin{equation}
\mathcal E=U+\beta\nabla U\cdot v-\nabla\cdot v ,
\label{E}
\end{equation}
and (\ref{tfep}) becomes $1-\Delta f=1-\delta\langle\mathcal E\rangle$. On a fixed domain $df/d\beta=\langle U\rangle$, which would give $\langle U\rangle=\langle\mathcal E\rangle$. The map, however, moves the boundary of $\Omega$ unless $v$ is tangent to it, and the correction follows from the divergence theorem. The product rule gives $\nabla\cdot(v\,e^{-\beta U})=(\nabla\cdot v-\beta\nabla U\cdot v)e^{-\beta U}=(U-\mathcal E)e^{-\beta U}$. Integrating over $\Omega$ and dividing by $Z$,
\begin{equation}
\langle U\rangle=\langle\mathcal E\rangle+B,\qquad B=\frac1Z\oint_{\partial\Omega}e^{-\beta U}\,v\cdot n\,dS ,
\label{gen}
\end{equation}
with $n$ the outward normal. $B$ is the rate at which the moving boundary adds to $\ln Z$. Equation (\ref{gen}) holds for every smooth $v$; the choice of $v$ controls the variance of $\mathcal E$ and the size of $B$.

If the surface itself depends on temperature, as a Mermin free-energy surface does, the first term of (\ref{E}) and the left side of (\ref{gen}) become $\partial(\beta U)/\partial\beta$, because that is the derivative of $u$ at fixed $x$.

\section{Harmonic mapping}

The harmonic map from $\beta$ to $\beta+\delta$ has $s=(1+\delta/\beta)^{-1/2}=1-\delta/2\beta+\dots$, so
\begin{equation}
v=-\frac{\Delta r}{2\beta},\qquad\nabla\cdot v=-\frac{d}{2\beta},\qquad\beta\nabla U\cdot v=-\tfrac12\nabla U\cdot\Delta r=+\tfrac12F\cdot\Delta r .
\end{equation}
Then $\mathcal E=\tfrac d2kT+U+\tfrac12F\cdot\Delta r$. Subtracting $U_0+\tfrac d2kT$ from both sides of (\ref{gen}) gives (\ref{hma}). The quantity averaged, $g=U-U_0+\frac12F\cdot\Delta r$, uses the forces that a molecular-dynamics run already computes.

\emph{Counting $d$.} For $N$ atoms with translation-invariant $U$ the uniform translations are not confined and are not scaled. Write $\Delta r=Q^{T}q$, where the rows of $Q$ are an orthonormal basis of the displacements that sum to zero, and scale $q$. The chain rule gives $\nabla_qU=Q\nabla U$, so $q\cdot\nabla_qU=\Delta r\cdot\nabla U$, and $d$ is the number of components of $q$: $3(N-1)$ in three dimensions. Translation invariance means $\sum_iF_i=0$, so adding one vector to all displacements leaves $F\cdot\Delta r$ unchanged. Fixing the centre of mass or the unweighted mean position therefore gives the same $g$.

\emph{Conditions.} (i) $B$ must be negligible. In a crystal $\Delta r$ is measured from assigned sites, and $\Omega$ is the region in which the assignment holds; diffusion or dissociation puts weight on its boundary. (ii) The force must be the gradient of the energy that generates the distribution. If $F=-\nabla U+\delta F$ is inserted in $g$, linearity gives the bias $\frac12\langle\delta F\cdot\Delta r\rangle$. (iii) The reference point need not be the minimum. For $v=-(x-x_0)/2\beta$ the divergence is independent of $x_0$, so $\langle g\rangle$ is too when $B$ is negligible. The variance is not: shifting $x_0$ by $a$ adds $-\frac12F\cdot a$ to $g$, and in one harmonic dimension this term, $\frac12kax$, has variance $\frac14ka^2\,kT$. (iv) The quadratic part of $U$ must confine all $d$ scaled coordinates, as in a periodic crystal. For a free molecule or cluster the rotations are further zero modes: (\ref{hma}) with $d=3(N-1)$ remains an identity, but $U_{\rm ah}$ is then of order $kT$ and the variance laws of the next section fail. For the NaCl molecule of the last example, $d=3$ gives $\langle g\rangle\approx-kT$ and a variance of about $\frac13kr_e^2\,kT$, some $260$ times the conventional one at 1000 K. Such a system needs a map that leaves the angles alone, as in the diatomic section below.

\section{Why the variance falls, and when it does not}

Expand $U-U_0=U_2+U_3+U_4+\dots$ in homogeneous polynomials of $\Delta r$. Euler's theorem $\Delta r\cdot\nabla U_n=nU_n$ gives
\begin{equation}
g=\sum_n\Big(1-\frac n2\Big)U_n=-\tfrac12U_3-U_4-\tfrac32U_5-\dots
\end{equation}
The quadratic term cancels configuration by configuration. Let $\langle\ \rangle_0$ be the average with weight $e^{-\beta U_2}$, in which $U_n\sim T^{n/2}$ and odd polynomials average to zero. With $W=U_3+U_4+\dots$,
\begin{equation}
\langle g\rangle=\frac{\langle g\,(1-\beta W+\dots)\rangle_0}{\langle1-\beta W+\dots\rangle_0}=-\langle U_4\rangle_0+\tfrac12\beta\langle U_3^2\rangle_0+O(T^3).
\label{lowT}
\end{equation}
The term $\langle U_3\rangle_0$ vanishes by parity, as do all terms of order $T^{5/2}$ ($U_5$, $\beta U_3U_4$, $\beta^2U_3^3$); the denominator is $1+O(T)$. For the variance, $\langle g^2\rangle=\frac14\langle U_3^2\rangle_0+O(T^4)$ and $\langle g\rangle^2=O(T^4)$. The conventional estimator has ${\rm Var}\,U=-d\langle U\rangle/d\beta$, from differentiating $\ln Z$ twice, with $\langle U\rangle\simeq U_0+d/2\beta$. At leading order in $T$,
\begin{equation}
U_{\rm ah}\propto T^2,\qquad{\rm Var}_{\rm conv}\to\tfrac d2(kT)^2,\qquad{\rm Var}_{\rm HMA}\to\tfrac14\langle U_3^2\rangle_0\propto T^3 .
\end{equation}
For $U_3\neq0$ the ratio ${\rm Var}_{\rm conv}/{\rm Var}_{\rm HMA}$ grows as $1/T$ on cooling. For independent samples the standard error is $({\rm Var}/n)^{1/2}$, so this ratio is the saving in samples at fixed error. Along a trajectory $n$ is reduced by the correlation time of the estimator, which the argument above does not determine.

The gain is not general. For $U$ homogeneous of degree $m$, scaling the variables gives $Z\propto\beta^{-d/m}$, so $\langle U\rangle=d\,kT/m$ and ${\rm Var}\,U=d\,(kT)^2/m$, while $g=(1-m/2)U$. Then ${\rm Var}_{\rm HMA}/{\rm Var}_{\rm conv}=(1-m/2)^2$, which exceeds one for $m>4$. For $U=x^6$ at $kT=1$ the quadrature gives $\langle U\rangle=0.166667$ and variances $0.166667$ and $0.666667$, a ratio of $4$; the mean is still right, since $\frac12-2\langle U\rangle=\langle U\rangle$.

The mapped free-energy identity, the condition for a perfect map and harmonically mapped averaging have been derived, and the averaging has been shown to reduce the variance for weak anharmonicity but not in general. What remains is a map for a freely rotating diatomic molecule, and numerical examples for an anharmonic ring and the NaCl molecule.
